# Layer Fields in a Superlattice with Unequal Interface Dipole Steps: test program

```python
"""Layer fields of a periodic A/B superlattice with unequal interface steps.

Result under test:
  D = (step1 - step2) / (a/eps_A + b/eps_B + eta1 + eta2),  E = D/eps
a, b: layer thicknesses; eps_A, eps_B: permittivities; step_i: potential of B
minus potential of A at interface i for D = 0; eta_i: extra potential drop
along +z at interface i per unit D (zero in the simple model). Interface 1 is
crossed from A to B along +z, interface 2 from B to A.
Internal units: nm, V, eV; D is stored as D/eps0 in V/nm, eta as eta*eps0 in nm.
"""
import numpy as np
from scipy import constants as const

MV_CM = 10.0                                  # MV/cm in one V/nm
UC_CM2 = const.epsilon_0 * 1e9 * 100.0        # uC/cm2 for D/eps0 = 1 V/nm

# ---------- microscopic model: self-consistent chain of two-site cells -------
CELL = 0.40                                   # cell length, nm
BOND = 0.25                                   # distance of the two sites, nm
AREAL = 4.0                                   # chains per nm2
SHEET = const.e / const.epsilon_0 * 1e9 * AREAL   # V/nm per electron per chain
SITE = {"A": 0.0, "B": -1.5}                  # site energies, eV
STRONG = {"A": 3.0, "B": 4.0}                 # hopping inside a cell, eV
WEAK = {"A": 1.0, "B": 0.8}                   # hopping between cells, eV
HOP1, HOP2 = 1.6, 0.3                         # hopping across interfaces, eV


def solve_chain(cells, hop_ab, hop_ba, periodic, outer_field=0.0):
    """Hartree solution; returns cell centres, cell potentials, energy gap."""
    n = len(cells)
    centre = (np.arange(n) + 0.5) * CELL
    z = np.column_stack((centre - BOND / 2, centre + BOND / 2)).ravel()
    hops = {"AA": WEAK["A"], "BB": WEAK["B"], "AB": hop_ab, "BA": hop_ba}
    h0 = np.zeros((2 * n, 2 * n))
    for i, kind in enumerate(cells):
        h0[2 * i, 2 * i] = h0[2 * i + 1, 2 * i + 1] = SITE[kind]
        h0[2 * i, 2 * i + 1] = h0[2 * i + 1, 2 * i] = -STRONG[kind]
        if periodic or i < n - 1:
            j = (i + 1) % n
            hop = hops[kind + cells[j]]
            h0[2 * i + 1, 2 * j] = h0[2 * j, 2 * i + 1] = -hop
    dist = np.abs(z[:, None] - z[None, :])
    kernel = -dist / 2
    if periodic:                              # zero mean field over the period
        kernel = kernel + dist**2 / (2 * n * CELL)
    external = -outer_field * (z - z.mean())
    phi = external.copy()
    for _ in range(1500):
        energy, vec = np.linalg.eigh(h0 - np.diag(phi))
        electrons = 2 * np.sum(vec[:, :n]**2, axis=1)
        change = SHEET * kernel @ (1 - electrons) + external - phi
        if np.max(np.abs(change)) < 1e-10:
            break
        phi = phi + 0.2 * change
    else:
        raise AssertionError("self-consistency not reached")
    return centre, phi.reshape(n, 2).mean(axis=1), energy[n] - energy[n - 1]


def layer_line(centre, pot, first, count):
    """Straight line through the four middle cells of a layer."""
    mid = first + count // 2
    return np.polyfit(centre[mid - 2:mid + 2], pot[mid - 2:mid + 2], 1)


N = 16
PROBE = 0.05                                  # outer D/eps0 for slabs, V/nm


def bulk_permittivity(kind):
    centre, pot, _ = solve_chain(kind * N, 0, 0, False, PROBE)
    return PROBE / -layer_line(centre, pot, 0, N)[0]


def potential_rise(cells, outer_field):
    """Step along +z at the interface of an open slab, and the two fields."""
    centre, pot, _ = solve_chain(cells, HOP1, HOP2, False, outer_field)
    left = layer_line(centre, pot, 0, N)
    right = layer_line(centre, pot, N, N)
    plane = N * CELL
    rise = np.polyval(right, plane) - np.polyval(left, plane)
    return rise, -left[0], -right[0]


eps_chain = {kind: bulk_permittivity(kind) for kind in "AB"}
rises, etas, open_fields = [], [], []
for slab in ("A" * N + "B" * N, "B" * N + "A" * N):
    rise0, field_left, field_right = potential_rise(slab, 0.0)
    slope = (potential_rise(slab, PROBE)[0]
             - potential_rise(slab, -PROBE)[0]) / (2 * PROBE)
    rises.append(rise0)
    etas.append(-slope)
    open_fields += [abs(field_left), abs(field_right)]
step1, step2 = rises[0], -rises[1]
delta_chain = step1 - step2
assert abs(delta_chain) > 0.01                # the case is not trivial
assert max(open_fields) < 2e-5                # open slab, D = 0: no fields

chain_rows = []
for n_a, n_b in ((16, 16), (24, 16)):
    centre, pot, gap = solve_chain("A" * n_a + "B" * n_b, HOP1, HOP2, True)
    line_a = layer_line(centre, pot, 0, n_a)
    line_b = layer_line(centre, pot, n_a, n_b)
    f_a, f_b = -line_a[0], -line_b[0]
    len_a, len_b = n_a * CELL, n_b * CELL
    series = len_a / eps_chain["A"] + len_b / eps_chain["B"]
    d_simple = delta_chain / series
    d_full = delta_chain / (series + sum(etas))
    assert gap > 1.0                          # still an insulator
    assert abs(eps_chain["A"] * f_a / (eps_chain["B"] * f_b) - 1) < 2e-3
    assert abs(f_a * eps_chain["A"] / d_full - 1) < 2e-3
    assert abs(f_b * eps_chain["B"] / d_full - 1) < 2e-3
    assert abs(f_a * eps_chain["A"] / d_simple - 1) < 0.10
    middle = (np.polyval(line_b, len_a + len_b / 2)
              - np.polyval(line_a, len_a / 2))
    middle_rule = (step1 + step2) / 2 + (etas[1] - etas[0]) * d_full / 2
    assert abs(middle - middle_rule) < 2e-3 * abs(delta_chain)
    chain_rows.append((n_a, n_b, f_a, f_b, d_simple, d_full, middle))

centre, pot, _ = solve_chain("A" * N + "B" * N, HOP1, HOP1, True)
equal_field = max(abs(layer_line(centre, pot, 0, N)[0]),
                  abs(layer_line(centre, pot, N, N)[0]))
assert equal_field < 2e-5                     # equal steps: no fields

# ---------- worked example: HfO2 (A) / SiO2 (B), rough typical values --------
a, b = 2.0, 1.5                               # nm
eps_a, eps_b = 20.0, 3.9                      # static relative permittivities
gap_a, gap_b = 5.8, 9.0                       # eV
offset1, offset2 = 1.35, 1.05                 # valence edge of A above B, eV
delta = offset1 - offset2                     # V


def layer_fields(k_a, k_b, extra=0.0, charge=0.0):
    """Fields in A and B; charge is sigma/eps0 at interface 1, minus at 2."""
    d_a = (delta - charge * b / k_b) / (a / k_a + b / k_b + extra)
    return d_a / k_a, (d_a + charge) / k_b


def poisson_fields(charge):
    """Finite-volume periodic Poisson solution with narrow dipole layers."""
    h = 0.01
    n, n_a = round((a + b) / h), round(a / h)
    eps = np.where(np.arange(n) < n_a, eps_a, eps_b)     # on grid edges
    fixed_pol = np.zeros(n)
    for edge in (n_a - 1, n_a):
        fixed_pol[edge] = offset1 * eps[edge] / (2 * h)
    for edge in (n - 1, 0):
        fixed_pol[edge] = -offset2 * eps[edge] / (2 * h)
    grad = np.roll(np.eye(n), 1, axis=1) - np.eye(n)
    source = np.zeros(n)
    source[n_a], source[0] = charge, -charge
    matrix = grad.T @ ((eps / h)[:, None] * grad) + np.ones((n, n))
    phi = np.linalg.solve(matrix, source + grad.T @ fixed_pol)
    m_a, m_b = n_a // 2, n_a + (n - n_a) // 2
    field_a = -(phi[m_a + 1] - phi[m_a - 1]) / (2 * h)
    field_b = -(phi[m_b + 1] - phi[m_b - 1]) / (2 * h)
    valence_a, valence_b = -phi[1:n_a], -phi[n_a + 1:]
    remaining = (min(valence_a.min() + gap_a, valence_b.min() + gap_b)
                 - max(valence_a.max(), valence_b.max()))
    return field_a, field_b, phi[m_b] - phi[m_a], remaining


field_a, field_b = layer_fields(eps_a, eps_b)
num_a, num_b, num_middle, num_gap = poisson_fields(0.0)
remaining_gap = gap_a - abs(field_a) * a
assert np.allclose([num_a, num_b], [field_a, field_b], rtol=1e-6)
assert abs(num_middle - (offset1 + offset2) / 2) < 1e-6
assert abs(num_gap - remaining_gap) < 2e-3    # grid omits the interface nodes

fixed_density = 1e12                          # cm^-2
charge = fixed_density * 1e4 * const.e / const.epsilon_0 * 1e-9
charged = layer_fields(eps_a, eps_b, charge=charge)
assert np.allclose(poisson_fields(charge)[:2], charged, rtol=1e-6)

# Transition region: this width of A at each interface has the eps of B.
width = 0.2
extra = 2 * width * (1 / eps_b - 1 / eps_a)
graded = layer_fields(eps_a, eps_b, extra=extra)
low_k, high_k = 16.0, 25.0
fields_low, fields_high = layer_fields(low_k, eps_b), layer_fields(high_k, eps_b)
ion_a, ion_b = 4.4, 2.1                       # electronic permittivities, rough
frozen = layer_fields(ion_a, ion_b)
break_a, break_b = 4.0, 10.0                  # rough breakdown fields, MV/cm
temperature = 400.0
thermal = -remaining_gap * const.e / (2 * const.k * temperature * np.log(10))


def show(label, pair):
    print(f"{label}: E_A {pair[0]*MV_CM:.3f}, E_B {pair[1]*MV_CM:.3f} MV/cm")


print("QUANTUM CHAIN TEST")
print(f"cell length {CELL:.2f} nm, site distance {BOND:.2f} nm")
print(f"chains per area {AREAL:.1f} nm^-2")
print(f"site energies A {SITE['A']:.1f}, B {SITE['B']:.1f} eV")
print(f"hopping in cell A {STRONG['A']:.1f}, B {STRONG['B']:.1f} eV")
print(f"hopping between cells A {WEAK['A']:.1f}, B {WEAK['B']:.1f} eV")
print(f"interface hopping 1: {HOP1:.1f}, 2: {HOP2:.1f} eV")
print(f"relative permittivity A {eps_chain['A']:.4f}, B {eps_chain['B']:.4f}")
print(f"open-slab steps: 1 {step1:.5f}, 2 {step2:.5f} V")
print(f"step difference {delta_chain:.5f} V")
print(f"eps0*eta: 1 {etas[0]:.4f}, 2 {etas[1]:.4f} nm")
print(f"largest open-slab field at D=0: {max(open_fields)*MV_CM:.1e} MV/cm")
print(f"largest field, equal interfaces: {equal_field*MV_CM:.1e} MV/cm")
for n_a, n_b, f_a, f_b, d_s, d_f, middle in chain_rows:
    print(f"superlattice with {n_a} A cells and {n_b} B cells")
    show("  solved", (f_a, f_b))
    show("  simple formula", (d_s / eps_chain["A"], d_s / eps_chain["B"]))
    show("  with eta", (d_f / eps_chain["A"], d_f / eps_chain["B"]))
    print(f"  mid-layer potential difference {middle:.5f} V")
print(f"mean of the two open-slab steps {(step1 + step2)/2:.5f} V")
print("EXAMPLE: A = HfO2, B = SiO2 (rough typical inputs)")
print(f"a {a:.1f} nm, b {b:.1f} nm; eps_r A {eps_a:.1f}, B {eps_b:.1f}")
print(f"gaps A {gap_a:.1f}, B {gap_b:.1f} eV")
print(f"valence offsets: 1 {offset1:.2f}, 2 {offset2:.2f} eV")
print(f"step difference {delta:.2f} V")
print(f"a/eps_r {a/eps_a:.4f} nm, b/eps_r {b/eps_b:.4f} nm")
print(f"D {field_a*eps_a*UC_CM2:.3f} uC/cm2")
show("formula", (field_a, field_b))
show("Poisson solution", (num_a, num_b))
print(f"potential drops: A {field_a*a:.4f}, B {field_b*b:.4f} V")
print(f"mid-layer offset from Poisson {num_middle:.4f} eV")
print("NEGLECTED EFFECTS")
print(f"rough breakdown fields A {break_a:.0f}, B {break_b:.0f} MV/cm")
print(f"field/breakdown: A {field_a*MV_CM/break_a:.3f}, "
      f"B {field_b*MV_CM/break_b:.3f}")
print(f"remaining gap {remaining_gap:.3f} eV")
print(f"log10 exp(-gap/2kT) at {temperature:.0f} K: {thermal:.1f}")
print(f"fixed charge +/-{fixed_density:.0e} e/cm2 at interfaces 1/2")
show("  with charge", charged)
print(f"transition width {width:.1f} nm per interface, "
      f"D change {100*(graded[0]/field_a - 1):.1f} %")
show("  with transition", graded)
show(f"HfO2 eps_r {low_k:.0f}", fields_low)
show(f"HfO2 eps_r {high_k:.0f}", fields_high)
print(f"fixed ions: eps_r A {ion_a:.1f}, B {ion_b:.1f}")
show("  fixed ions", frozen)
print("OK")
```

Printed output:

```
QUANTUM CHAIN TEST
cell length 0.40 nm, site distance 0.25 nm
chains per area 4.0 nm^-2
site energies A 0.0, B -1.5 eV
hopping in cell A 3.0, B 4.0 eV
hopping between cells A 1.0, B 0.8 eV
interface hopping 1: 1.6, 2: 0.3 eV
relative permittivity A 2.4263, B 1.8999
open-slab steps: 1 -0.40477, 2 -0.02003 V
step difference -0.38474 V
eps0*eta: 1 -0.0525, 2 0.0311 nm
largest open-slab field at D=0: 2.7e-08 MV/cm
largest field, equal interfaces: 1.0e-12 MV/cm
superlattice with 16 A cells and 16 B cells
  solved: E_A -0.265, E_B -0.338 MV/cm
  simple formula: E_A -0.264, E_B -0.337 MV/cm
  with eta: E_A -0.265, E_B -0.338 MV/cm
  mid-layer potential difference -0.21509 V
superlattice with 24 A cells and 16 B cells
  solved: E_A -0.217, E_B -0.277 MV/cm
  simple formula: E_A -0.216, E_B -0.276 MV/cm
  with eta: E_A -0.217, E_B -0.277 MV/cm
  mid-layer potential difference -0.21460 V
mean of the two open-slab steps -0.21240 V
EXAMPLE: A = HfO2, B = SiO2 (rough typical inputs)
a 2.0 nm, b 1.5 nm; eps_r A 20.0, B 3.9
gaps A 5.8, B 9.0 eV
valence offsets: 1 1.35, 2 1.05 eV
step difference 0.30 V
a/eps_r 0.1000 nm, b/eps_r 0.3846 nm
D 0.548 uC/cm2
formula: E_A 0.310, E_B 1.587 MV/cm
Poisson solution: E_A 0.310, E_B 1.587 MV/cm
potential drops: A 0.0619, B 0.2381 V
mid-layer offset from Poisson 1.2000 eV
NEGLECTED EFFECTS
rough breakdown fields A 4, B 10 MV/cm
field/breakdown: A 0.077, B 0.159
remaining gap 5.738 eV
log10 exp(-gap/2kT) at 400 K: -36.1
fixed charge +/-1e+12 e/cm2 at interfaces 1/2
  with charge: E_A 0.238, E_B 1.683 MV/cm
transition width 0.2 nm per interface, D change -14.6 %
  with transition: E_A 0.264, E_B 1.356 MV/cm
HfO2 eps_r 16: E_A 0.368, E_B 1.509 MV/cm
HfO2 eps_r 25: E_A 0.258, E_B 1.656 MV/cm
fixed ions: eps_r A 4.4, B 2.1
  fixed ions: E_A 0.583, E_B 1.222 MV/cm
OK
```
